# Why a full hydroxyl layer stabilises oxygen-terminated MgO(111): verification in Python

```python
"""Why a full hydroxyl layer stabilises O-terminated MgO(111).
Result under test: with equally spaced planes of charge +2e and -2e per cell, an
outer charge of -1e (O2- plus one proton) gives zero macroscopic field inside.
The bare face instead gives a field e/(eps0 A), until electrons cross the slab.
Symbols: a cubic lattice constant, A area of the (1x1) cell, h plane spacing,
d height of H above O, K = e h/(eps0 A) potential per plane spacing for 1e per cell,
Eg band gap, epsr static relative permittivity. Lengths nm, potentials V, energies eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# ---------- rough MgO-like inputs ----------
a, d = 0.421, 0.096
Eg, epsr = 7.8, 9.8
film = 5.0
T, p_torr = 500.0, 0.1
breakdown = 10.0                      # MV/cm, rough

e, eps0 = const.e, const.epsilon_0
coulomb = e / (4 * np.pi * eps0) * 1e9          # V nm
b = a / np.sqrt(2)                              # in-plane lattice constant
A = np.sqrt(3) / 4 * a**2
h = a / (2 * np.sqrt(3))
K = e * h * 1e-9 / (eps0 * A * 1e-18)

# ---------- direct Coulomb sums over finite discs of point ions ----------
shift = np.array([b / 2, b * np.sqrt(3) / 6])   # lateral step from plane to plane


def disc_potential(ions, probes, radius):
    n = int(1.2 * radius / b) + 2
    i, j = np.meshgrid(np.arange(-n, n + 1), np.arange(-n, n + 1))
    x, y = b * (i + j / 2), b * np.sqrt(3) / 2 * j
    inside = x**2 + y**2 < radius**2
    x, y, row = x[inside], y[inside], i[inside]
    total = np.zeros(len(probes))
    for charge, z, s, half in ions:
        keep = row % 2 == 0 if half else np.ones(len(row), bool)
        for m, (ps, pz) in enumerate(probes):
            r = np.sqrt((x[keep] + (s - ps) * shift[0])**2
                        + (y[keep] + (s - ps) * shift[1])**2 + (z - pz)**2)
            total[m] += charge * np.sum(1 / r[r > 1e-6])
    return coulomb * total


def site_potentials(ions, probes):
    """Infinite-disc limit: the leading 1/radius error is extrapolated away."""
    return (2 * disc_potential(ions, probes, 80.0)
            - disc_potential(ions, probes, 40.0))


def slab(pairs, hydroxyl=None, outer_gap=1.0):
    """O plane first, Mg plane last; hydroxyl None, 'half' or 'full' on both faces."""
    ions = [(-2 if l % 2 == 0 else 2, l * h, l % 3, False) for l in range(2 * pairs)]
    bottom = (1 - outer_gap) * h
    ions[0] = (-2, bottom, 0, False)
    if hydroxyl:
        half, s = hydroxyl == "half", (2 * pairs) % 3
        top = (2 * pairs - 1 + outer_gap) * h
        ions += [(1, bottom - d, 0, half), (-2, top, s, half), (1, top + d, s, half)]
    return ions


def probe(l):
    return (l % 3, l * h)


oxygen_pair = [probe(6), probe(8)]
v = site_potentials(slab(7), oxygen_pair)
rise_bare = v[1] - v[0]
assert abs(rise_bare - 2 * K) < 0.2
v = site_potentials(slab(7, "half"), oxygen_pair)
rise_half = v[1] - v[0]
assert abs(rise_half - K) < 0.2
v = site_potentials(slab(7, "full"), oxygen_pair + [probe(7)])
rise_full = v[1] - v[0]
step_sum = ((v[0] + v[1]) / 2 + v[2]) / 2
site_difference = (v[0] + v[1]) / 2 - v[2]
step_formula = K * (0.5 - d / h)
assert abs(rise_full) < 0.05
assert abs(step_sum - step_formula) < 0.1

# interior site potentials against an independent cubic sum for the infinite crystal
n = 12
g = np.arange(-n, n + 1)
X, Y, Z = np.meshgrid(g, g, g)
w1 = np.where(abs(g) == n, 0.5, 1.0)
W = w1[:, None, None] * w1[None, :, None] * w1[None, None, :]
R = np.sqrt(X**2 + Y**2 + Z**2)
R[n, n, n] = np.inf
madelung = -np.sum(W * (1 - 2 * ((X + Y + Z) % 2)) / R)
bulk_difference = 4 * madelung * coulomb / (a / 2)
assert abs(site_difference - bulk_difference) < 0.1

# relaxing the outer planes inward by 10 percent: field stays zero, step moves
v = site_potentials(slab(7, "full", 0.9), oxygen_pair + [probe(7)])
rise_relaxed = v[1] - v[0]
step_relaxed = ((v[0] + v[1]) / 2 + v[2]) / 2
assert abs(rise_relaxed) < 0.05
assert abs(step_relaxed - K * (0.9 - 0.5 - d / h)) < 0.1

# unequal gaps need another outer charge than one half
R1, R2 = 1.5 * h, 0.5 * h
S = 2 * R2 / (R1 + R2)
uneven = [(-2 if l % 2 == 0 else 2, (l // 2) * 2 * h + (l % 2) * R1, l % 3, False)
          for l in range(14)]
uneven[0] = (-S,) + uneven[0][1:]
uneven[-1] = (S,) + uneven[-1][1:]
v = site_potentials(uneven, oxygen_pair)
rise_uneven = v[1] - v[0]
assert abs(rise_uneven) < 0.05

# ---------- covalent slab: one orbital per ion, rocksalt (111) hopping ----------
k = 2 * np.pi * (np.arange(8) + 0.5) / 8
k1, k2 = np.meshgrid(k, k)
structure = abs(1 + np.exp(1j * k1) + np.exp(1j * k2)).ravel()
hop, hop_H, level_H = 1.0, 3.0, Eg + 2.0


def solve(levels, hops, on_top=()):
    size = len(levels)
    H = np.zeros((len(structure), size, size))
    H[:, np.arange(size), np.arange(size)] = levels
    for i, t in enumerate(hops):
        H[:, i, i + 1] = H[:, i + 1, i] = t * (1.0 if i in on_top else structure)
    return np.linalg.eigh(H)


def filled_charges(levels, hops, cores, occupied, on_top=()):
    _, vec = solve(levels, hops, on_top)
    return cores - 2 * np.mean(np.sum(vec[:, :, :occupied]**2, axis=2), axis=0)


def end_charge(q, m):
    """Charge of the first end after averaging over one Mg-O period."""
    return np.sum(q[:m]) + q[m] / 2


N = 20
levels = np.array([0.0, Eg] * N)
cores = np.array([0.0, 2.0] * N)
for t in (0.5, 1.0, 1.5):
    for surface_shift in (0.0, 1.0):
        lev = levels.copy()
        lev[0] += surface_shift
        q = filled_charges(lev, [t] * (2 * N - 1), cores, N)
        assert abs(end_charge(q, N) + 1) < 1e-4
        qH = filled_charges(np.r_[level_H, lev], [hop_H] + [t] * (2 * N - 1),
                            np.r_[1.0, cores], N, (0,))
        assert abs(end_charge(qH, N + 1)) < 1e-4
    if t == hop:
        ionic_charge = q[N + 1]
        covalent_bare, covalent_OH = end_charge(q, N), end_charge(qH, N + 1)
assert ionic_charge < 1.95            # the test is made on a truly covalent case
uneven_hops = [1.3 if i % 2 == 0 else 0.7 for i in range(2 * N - 1)]
q = filled_charges(levels, uneven_hops, cores, N)
broken_end = end_charge(q, N)
assert abs(broken_end + 1) > 0.02     # without inversion symmetry the value is lost

# hydroxylated neutral slab keeps its gap at this H level; a low enough one narrows it
M = 12
lev = np.r_[level_H, [0.0, Eg] * M, 0.0, level_H]
hops = [hop_H] + [hop] * (2 * M) + [hop_H]
energies, _ = solve(lev, hops, (0, len(hops) - 1))
gap_OH = energies[:, M + 1].min() - energies[:, M].max()
assert gap_OH > Eg - 1e-6

# bare slab: uniform field made consistent with the charge it moves
smearing = 0.05                        # eV, numerical


def bare_end(ramp, pairs):
    size = 2 * pairs
    lev = np.array([0.0, Eg] * pairs) + ramp * ((size - 1) / 2 - np.arange(size))
    en, vec = solve(lev, [hop] * (size - 1))

    def excess(mu):
        return np.mean(np.sum(expit((mu - en) / smearing), axis=1)) - pairs
    mu = brentq(excess, en.min() - 5, en.max() + 5)
    occ = expit((mu - en) / smearing)
    pop = 2 * np.mean(np.sum(vec**2 * occ[:, None, :], axis=2), axis=0)
    return end_charge(np.array([0.0, 2.0] * pairs) - pop, pairs)


drops, ends = {}, {}
for pairs in (6, 12):
    ramp = brentq(lambda r: r + K * bare_end(r, pairs), 0.0, K)
    drops[pairs], ends[pairs] = ramp * (2 * pairs - 1), bare_end(ramp, pairs)
assert all(0.8 * Eg < x < 1.5 * Eg for x in drops.values())
assert abs(drops[12] / drops[6] - 1) < 0.25     # unmoved charge would double it

# ---------- energy of electronic compensation in a film ----------
sigma = e / (A * 1e-18)                          # C/m2 for 1e per cell
field = K / h                                    # V/nm
V1 = field * film / epsr
x_formula = 1 - Eg / V1
U_formula = Eg - Eg**2 / (2 * V1)
best = minimize_scalar(lambda x: x * Eg + (1 - x)**2 * V1 / 2,
                       bounds=(0, 1), method="bounded", options={"xatol": 1e-9})
assert abs(best.x - x_formula) < 1e-5 and abs(best.fun - U_formula) < 1e-6
L_close = Eg * epsr / field

# ---------- water vapour: price of taking one H2O from the gas ----------
mH, mO = const.m_p + const.m_e, 15.999 * const.atomic_mass
mass = 2 * mH + mO
ang = np.radians(104.5) / 2
pos = 0.0958e-9 * np.array([[np.sin(ang), np.cos(ang)],
                            [-np.sin(ang), np.cos(ang)], [0, 0]])
ms = np.array([mH, mH, mO])
pos = pos - ms @ pos / mass
Ix, Iy = ms @ pos[:, 1]**2, ms @ pos[:, 0]**2
rotA, rotB, rotC = sorted(const.hbar**2 / (2 * np.array([Ix, Iy, Ix + Iy])),
                          reverse=True)
kT = const.k * T
q_rot = np.sqrt(np.pi) / 2 * np.sqrt(kT**3 / (rotA * rotB * rotC))
q_sum = 0.0
for J in range(41):
    Kq = np.arange(-J, J + 1)
    JJ = J * (J + 1)
    mean = (rotB + rotC) / 2
    H = np.diag(mean * JJ + (rotA - mean) * Kq**2.0)
    if J > 0:
        lo = Kq[:-2]
        off = (rotB - rotC) / 4 * np.sqrt((JJ - lo * (lo + 1.0))
                                          * (JJ - (lo + 1.0) * (lo + 2)))
        H += np.diag(off, 2) + np.diag(off, -2)
    q_sum += (2 * J + 1) * np.sum(np.exp(-np.linalg.eigvalsh(H) / kT)) / 2
assert abs(q_sum / q_rot - 1) < 0.02
wavelength = const.h / np.sqrt(2 * np.pi * mass * kT)
box = 10e-9
levels_box = np.arange(1, 5000)**2 * const.h**2 / (8 * mass * box**2)
assert abs(np.sum(np.exp(-levels_box / kT)) / (box / wavelength) - 1) < 0.01
pressure = p_torr * const.torr
price = kT / e * np.log(kT / (pressure * wavelength**3) * q_rot)
bend = const.h * const.c * 1600e2                # rough bending quantum
vibration = -kT / e * np.log(1 - np.exp(-bend / kT))
assert vibration < 0.01 * price

# ---------- sizes of neglected effects ----------
screened = 10 * field / epsr                     # MV/cm
missing = breakdown / screened
carriers = np.exp(-Eg * e / (2 * kT))


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("lattice constant a (rough)", a, "nm")
show("O-H height d (rough)", d, "nm")
show("band gap Eg (rough)", Eg, "eV", ".1f")
show("static permittivity epsr (rough)", epsr, "", ".1f")
show("cell area A", A, "nm2", ".4f")
show("plane spacing h", h, "nm", ".4f")
show("charge density of 1e per cell", sigma * 100, "uC/cm2", ".1f")
show("K = e h/(eps0 A)", K, "V", ".2f")
show("bare unscreened mean field", 10 * field, "MV/cm", ".0f")
show("bare field divided by epsr", screened, "MV/cm", ".0f")
show("rise per Mg-O pair, formula 2K", 2 * K, "V", ".2f")
show("rise per pair, bare, ion sum", rise_bare, "V", ".2f")
show("rise per pair, half hydroxyl, ion sum", rise_half, "V", ".2f")
show("rise per pair, full hydroxyl, ion sum", rise_full, "V", ".4f")
show("surface step, formula (unscreened)", step_formula, "V", ".2f")
show("surface step, ion sum (unscreened)", step_sum, "V", ".2f")
show("Madelung constant, finite cubic sum (last digit not converged)", madelung, "", ".5f")
show("O minus Mg site potential, slab", site_difference, "V", ".2f")
show("O minus Mg site potential, bulk", bulk_difference, "V", ".2f")
show("rise per pair, outer gap 10% shorter", rise_relaxed, "V", ".4f")
show("surface step, outer gap 10% shorter", step_relaxed, "V", ".2f")
show("outer charge needed for gaps 1.5h, 0.5h", S, "e", ".2f")
show("rise per pair with that charge", rise_uneven, "V", ".4f")
show("tight-binding hopping Mg-O", hop, "eV", ".1f")
show("tight-binding hopping O-H", hop_H, "eV", ".1f")
show("tight-binding H level above O level", level_H, "eV", ".1f")
show("covalent model, bulk Mg charge", ionic_charge, "e")
show("covalent model, end charge, bare O face", covalent_bare, "e", ".5f")
show("covalent model, end charge, OH face", covalent_OH, "e", ".5f")
show("end charge, inversion symmetry broken", broken_end, "e", ".4f")
show("gap of hydroxylated slab, 12 Mg planes", gap_OH, "eV", ".2f")
for pairs in (6, 12):
    show(f"bare slab, {pairs} pairs, total drop", drops[pairs], "V", ".2f")
    show(f"bare slab, {pairs} pairs, end charge left", ends[pairs], "e", ".4f")
show("thickness at which the gap closes", L_close, "nm", ".2f")
show("film thickness", film, "nm", ".1f")
show("V1 of the film", V1, "eV", ".1f")
show("electrons moved per cell in the film", x_formula, "", ".3f")
show("electronic compensation energy per cell, at fixed cost Eg per electron", U_formula, "eV", ".2f")
show("water temperature", T, "K", ".0f")
show("water pressure", p_torr, "Torr", ".1f")
show("rotational partition function, classical", q_rot, "", ".1f")
show("rotational partition function, level sum", q_sum, "", ".1f")
show("price of one H2O from the gas", price, "eV", ".2f")
show("neglected water vibration", 1000 * vibration, "meV", ".2f")
show("breakdown field (rough)", breakdown, "MV/cm", ".0f")
show("net loss of compensating charge reaching breakdown", 100 * missing, "%", ".1f")
show("thermal carrier factor without a field, exp(-Eg/2kT)", carriers, "", ".1e")
print("all tests passed")
```

It prints:

```
lattice constant a (rough): 0.421 nm
O-H height d (rough): 0.096 nm
band gap Eg (rough): 7.8 eV
static permittivity epsr (rough): 9.8
cell area A: 0.0767 nm2
plane spacing h: 0.1215 nm
charge density of 1e per cell: 208.8 uC/cm2
K = e h/(eps0 A): 28.65 V
bare unscreened mean field: 2358 MV/cm
bare field divided by epsr: 241 MV/cm
rise per Mg-O pair, formula 2K: 57.31 V
rise per pair, bare, ion sum: 57.31 V
rise per pair, half hydroxyl, ion sum: 28.65 V
rise per pair, full hydroxyl, ion sum: 0.0000 V
surface step, formula (unscreened): -8.31 V
surface step, ion sum (unscreened): -8.31 V
Madelung constant, finite cubic sum (last digit not converged): 1.74757
O minus Mg site potential, slab: 47.82 V
O minus Mg site potential, bulk: 47.82 V
rise per pair, outer gap 10% shorter: 0.0000 V
surface step, outer gap 10% shorter: -11.17 V
outer charge needed for gaps 1.5h, 0.5h: 0.50 e
rise per pair with that charge: 0.0000 V
tight-binding hopping Mg-O: 1.0 eV
tight-binding hopping O-H: 3.0 eV
tight-binding H level above O level: 9.8 eV
covalent model, bulk Mg charge: 1.876 e
covalent model, end charge, bare O face: -1.00000 e
covalent model, end charge, OH face: 0.00000 e
end charge, inversion symmetry broken: -0.9581 e
gap of hydroxylated slab, 12 Mg planes: 7.80 eV
bare slab, 6 pairs, total drop: 8.30 V
bare slab, 6 pairs, end charge left: -0.0263 e
bare slab, 12 pairs, total drop: 8.23 V
bare slab, 12 pairs, end charge left: -0.0125 e
thickness at which the gap closes: 0.32 nm
film thickness: 5.0 nm
V1 of the film: 120.3 eV
electrons moved per cell in the film: 0.935
electronic compensation energy per cell, at fixed cost Eg per electron: 7.55 eV
water temperature: 500 K
water pressure: 0.1 Torr
rotational partition function, classical: 93.2
rotational partition function, level sum: 94.0
price of one H2O from the gas: 1.28 eV
neglected water vibration: 0.43 meV
breakdown field (rough): 10 MV/cm
net loss of compensating charge reaching breakdown: 4.2 %
thermal carrier factor without a field, exp(-Eg/2kT): 4.9e-40
all tests passed
```
